# Comments on the generalised Snell law, phase steps and the flat lens

**The statements under comment**

(A) A surface whose transmission phase $\Phi$ varies along $x$ turns a beam according to
$$n_t\sin\theta_t-n_i\sin\theta_i=\frac{\lambda_0}{2\pi}\frac{d\Phi}{dx}.$$
(B) For a constant slope, this is the first diffraction order of the supercell over which $\Phi$ grows by $2\pi$.

(C) If the phase is replaced by $N\ge 2$ equal steps per $2\pi$, the scalar efficiency is
$$\eta_N=\left[\frac{\sin(\pi/N)}{\pi/N}\right]^2.$$
(D) A lens of focal length $f$ for a normally incident plane wave needs
$$\Phi(r)=-\frac{2\pi}{\lambda_t}\left(\sqrt{r^2+f^2}-f\right),\qquad \lambda_t=\frac{\lambda_0}{n_t}.$$

**Premises and conventions**

The surface is the plane $z=0$. Light of vacuum wavelength $\lambda_0$ comes from $z<0$, where the index is $n_i$, and leaves into $z>0$, where the index is $n_t$. Both indices are real. The field is a scalar $u$ with time factor $e^{-i\omega t}$, so that $e^{ikz}$ with $k>0$ travels towards $+z$. Angles are counted from $+z$ towards $+x$ and carry a sign. In (A) and (B) the incident ray and the phase gradient lie in the $xz$ plane.

The surface acts as a multiplier: the field at the exit plane is the incident field times $\tau e^{i\Phi}$, where the constant $\tau$ is the same at every point and for every phase. I write $k_0=2\pi/\lambda_0$ and $k_t=n_tk_0$.

## Comments on (A): the direction of the beam

**1. Why a phase slope is a transverse wave number.** Let the slope be constant, $\Phi=gx$. The incident wave has the form $e^{iq_ix}$ on the surface, with $q_i=n_ik_0\sin\theta_i$. Multiplication gives
$$u(x,0)=\tau\,e^{iq_ix}e^{igx}=\tau\,e^{i(q_i+g)x}.$$
The exit field therefore has the single transverse wave number $q=q_i+g$.

**2. Why this fixes the field behind the surface.** For $z>0$ the field obeys $\partial_x^2u+\partial_z^2u+k_t^2u=0$. A solution proportional to $e^{iqx}$ has the $z$ dependence $e^{\pm ik_zz}$ with $k_z=\sqrt{k_t^2-q^2}$. The root is taken positive if $|q|<k_t$, and positive imaginary if $|q|>k_t$. The lower sign describes a wave that comes in from $z=+\infty$, or one that grows without bound. With no source behind the surface it is absent, and
$$u(x,z)=\tau\,e^{i(qx+k_zz)}.$$
For $|q|<k_t$ this is a plane wave with $q=k_t\sin\theta_t$. Insertion of $q=q_i+g$ gives
$$n_tk_0\sin\theta_t=n_ik_0\sin\theta_i+g,$$
and division by $k_0=2\pi/\lambda_0$ gives (A).

**3. When there is no refracted beam.** If $|n_i\sin\theta_i+g/k_0|>n_t$, then $k_z$ is imaginary and the field decays as $e^{-|k_z|z}$. Statement (A) then has no real angle as its solution.

**4. What the law means for a curved phase.** Near a point $x_0$, Taylor's theorem gives
$$\Phi(x)=\Phi(x_0)+\Phi'(x_0)(x-x_0)+\rho,\qquad |\rho|\le\tfrac12L^2\max|\Phi''|$$
for $|x-x_0|\le L$. If a length $L$ exists that spans many wavelengths while the bound on $|\rho|$ stays far below 1, the patch is treated as a piece of a surface with slope $g=\Phi'(x_0)$. Statement (A) then holds patch by patch. This is the premise of geometrical optics, and it is an added premise: comments 1 and 2 did not need it.

**5. Which sign convention is hidden in the law.** With time factor $e^{+i\omega t}$ the incident wave reads $e^{-iq_ix}$ on the surface. If the multiplier is still called $e^{+i\Phi}$, the product is $e^{-i(q_i-g)x}$, and the right side of (A) changes sign. The sign in (D) changes with it. The two statements belong together under one convention.

**6. Which slope to take when the phase is wrapped.** The surface enters through $e^{i\Phi}$, and a jump of $\Phi$ by $2\pi$ leaves this factor unchanged. The derivative in (A) is therefore that of the unwrapped phase. A jump that is not a whole multiple of $2\pi$ does change the factor, and this is the reason why a staircase needs the treatment in comments 9 to 13.

## Comments on (B): the supercell

**7. Why the grating equation is the same equation.** Let $g>0$ and $\Lambda=2\pi/g$. Any multiplier with period $\Lambda$ has the Fourier series
$$t(x)=\tau\sum_m c_m e^{2\pi imx/\Lambda},\qquad c_m=\frac{1}{\tau\Lambda}\int_0^\Lambda t(x)\,e^{-2\pi imx/\Lambda}dx.$$
Each term shifts the transverse wave number by $2\pi m/\Lambda$. Comment 2 applies to each term by linearity, so
$$n_t\sin\theta_m-n_i\sin\theta_i=\frac{m\lambda_0}{\Lambda}.$$
For $m=1$ the right side is $\lambda_0/\Lambda=(\lambda_0/2\pi)g$, which is the right side of (A). For $g<0$ one sets $\Lambda=2\pi/|g|$, and the matching order is $m=-1$.

**8. What the continuous ramp adds to the grating equation.** The grating equation gives directions and says nothing about strengths. For the ramp $t=\tau e^{2\pi ix/\Lambda}$ the coefficient is
$$c_m=\frac1\Lambda\int_0^\Lambda e^{2\pi i(1-m)x/\Lambda}dx,$$
which is 1 for $m=1$ and 0 for every other integer $m$. The continuous ramp thus feeds one order, whereas a general supercell with the same period feeds several.

## Comments on (C): the price of steps

**9. Where the slope of a staircase has gone.** Inside a step the phase is constant, so the local slope is zero, and (A) applied inside a step would predict the ordinary refraction $n_t\sin\theta_t=n_i\sin\theta_i$. A step is however narrower than the period $\Lambda$, and the patch of comment 4 cannot be fitted into it if it must span many wavelengths and $\Lambda$ is itself comparable to the wavelength. The Fourier series needs no such patch.

**10. How to define the steps so that a lens is covered too.** I define the staircase as a function of the wanted phase, and not of position. For each integer $j$,
$$Q(\Phi)=\frac{(2j+1)\pi}{N}\quad\text{for}\quad \frac{2\pi j}{N}<\Phi<\frac{2\pi(j+1)}{N}.$$
Each interval of width $2\pi/N$ receives its midpoint as its level. Since $Q(\Phi+2\pi)=Q(\Phi)+2\pi$, the factor $e^{iQ(\Phi)}$ has period $2\pi$ in $\Phi$. Away from the jumps it therefore equals its Fourier series
$$e^{iQ(\Phi)}=\sum_m c_m e^{im\Phi},\qquad c_m=\frac1{2\pi}\int_0^{2\pi}e^{iQ(\Phi)-im\Phi}d\Phi.$$
For the ramp $\Phi=2\pi x/\Lambda$ these are the grating coefficients of comment 7. For a lens the same series holds with $\Phi=\Phi(r)$. A common shift of all levels multiplies every $c_m$ by one phase factor and leaves $|c_m|^2$ as it is.

**11. The integral, step by step.** Let $\varphi_j=(2j+1)\pi/N$ be the midpoint of step $j$. For $m\neq0$,
$$\int_{\varphi_j-\pi/N}^{\varphi_j+\pi/N}e^{-im\Phi}d\Phi=\frac{2}{m}\sin\frac{m\pi}{N}\;e^{-im\varphi_j}.$$
Multiplication by the level $e^{i\varphi_j}$ and summation over the $N$ steps of one period give
$$c_m=\frac{1}{\pi m}\sin\frac{m\pi}{N}\sum_{j=0}^{N-1}e^{i(1-m)\varphi_j}.$$
The sum is $e^{i(1-m)\pi/N}$ times a geometric sum with ratio $e^{2\pi i(1-m)/N}$. If $m-1$ is no multiple of $N$, the ratio differs from 1 while its $N$th power is 1, so the sum vanishes. If $m=1+pN$ with integer $p$, every term of the geometric sum is 1 and the prefactor is $e^{-ip\pi}=(-1)^p$, so the sum is $(-1)^pN$. In that case also
$$\sin\frac{m\pi}{N}=\sin\left(\frac\pi N+p\pi\right)=(-1)^p\sin\frac\pi N.$$
The two signs cancel, and
$$c_{1+pN}=\frac{1}{1+pN}\,\frac{\sin(\pi/N)}{\pi/N}.$$
The case $m=0$ was set aside. There $c_0=\frac1N\sum_je^{i\varphi_j}$, which vanishes for $N\ge2$ by the same geometric sum. With $p=0$ one obtains $|c_1|^2=\eta_N$, which is (C).

**12. Where the rest goes.** The factor $e^{iQ}$ has modulus 1, so Parseval's theorem gives $\sum_m|c_m|^2=1$. The share $1-\eta_N$ is spread over the orders $m=1+pN$ with $p\neq0$, and order $m$ receives $\eta_N/m^2$. The two orders nearest to the wanted one are $m=1-N$ and $m=1+N$. For $N=2$ the order $m=-1$ has the same strength as $m=1$: two levels cannot tell left from right, and each of the two orders has the share $4/\pi^2$.

For many steps, the expansion $\sin y=y-y^3/6+\dots$ with $y=\pi/N$ gives
$$1-\eta_N=\frac{\pi^2}{3N^2}+\dots,$$
so a doubling of $N$ divides the leading term of the loss by four.

**13. Why the steps should be equal.** Take $N$ steps of arbitrary widths $w_j$ with $\sum_jw_j=2\pi$, and arbitrary levels. The triangle inequality gives
$$|c_1|\le\frac1{2\pi}\sum_j\left|\int_{\text{step }j}e^{-i\Phi}d\Phi\right|=\frac1\pi\sum_j\sin\frac{w_j}{2}.$$
Equality is reached when each level is the midpoint of its step, since then all terms are real and positive. The half-widths lie between 0 and $\pi$, where the sine is concave. Jensen's inequality then gives
$$\frac1\pi\sum_j\sin\frac{w_j}2\le\frac N\pi\sin\frac\pi N.$$
No choice of $N$ levels exceeds $\eta_N$ in the first order.

**14. A share of what?** The number $|c_m|^2$ is the share of order $m$ in the intensity $|u|^2$ averaged over the exit plane. It is in general not a share of energy flow. The flow of a scalar wave along $z$ is proportional to $\mathrm{Im}(u^*\partial_zu)$. For a sum of orders, the cross terms average to zero over a period, and at $z=0$
$$\left\langle\mathrm{Im}(u^*\partial_zu)\right\rangle=|\tau|^2\sum_m\mathrm{Re}(k_{z,m})\,|c_m|^2.$$
An order with imaginary $k_{z,m}$ takes part in the intensity at the plane and carries no flow. If $m=1$ is the one order with real $k_{z,m}$, it carries the whole transmitted flow, although $|c_1|^2=\eta_N$ is below 1.

## Comments on (D): the lens

**15. Where the square root comes from.** The incident wave reaches all points of the surface with the same phase. From a point at radius $r$ the distance to the focus is $s=\sqrt{r^2+f^2}$, and the wave gains the phase $k_ts$ on the way. Contributions arrive in phase if $\Phi(r)+k_ts$ does not depend on $r$, up to multiples of $2\pi$. With $\Phi(0)=0$ this reads
$$\Phi(r)+k_ts=k_tf,$$
which is (D) because $k_t=2\pi/\lambda_t$. The wavelength here is the one in the exit medium, while (A) contains the vacuum wavelength.

**16. Does (D) agree with (A)?** The derivative is
$$\frac{d\Phi}{dr}=-k_t\frac{r}{\sqrt{r^2+f^2}}.$$
For normal incidence, (A) along a radius gives $\sin\theta_t=-r/s$. The minus sign means that the ray turns towards the axis. It meets the axis at the depth $r/|\tan\theta_t|=f$, for every $r$. At the rim, $r=R$, the numerical aperture is
$$\mathrm{NA}=n_t\frac{R}{\sqrt{R^2+f^2}},$$
and the local period is $2\pi/|\Phi'(R)|=\lambda_0/\mathrm{NA}$.

**17. Does $\eta_N$ survive in the focus of a lens?** The period of a lens varies with $r$, so the grating result does not carry over by itself. I add one premise: the field at the focus is proportional to the sum of wavelets $e^{ik_ts}/s$ from the exit plane, weighted by the multiplier and without an obliquity factor. Since $r\,dr=s\,ds$, the factor $1/s$ cancels:
$$U\propto\int_0^R e^{iQ(\Phi)}\frac{e^{ik_ts}}{s}\,2\pi r\,dr=2\pi\int_f^{s_R}e^{i[Q(\Phi)+k_ts]}ds,\qquad s_R=\sqrt{R^2+f^2}.$$
By (D), $k_ts=k_tf-\Phi$, so the exponent is $i[k_tf+Q(\Phi)-\Phi]$. The variable $s$ is linear in $\Phi$, and each phase step covers the same length $\lambda_t/N$ in $s$. Within a step, $\delta=\Phi-Q$ runs once through the interval from $-\pi/N$ to $\pi/N$, and
$$\int_{-\pi/N}^{\pi/N}e^{-i\delta}d\delta=2\sin\frac\pi N.$$
For the continuous phase the integrand is 1 and the integral is $2\pi/N$. If $s_R-f$ is a whole multiple of $\lambda_t/N$, all steps are complete, and the ratio of the two focal fields is
$$\frac{U_N}{U_\infty}=\frac{\sin(\pi/N)}{\pi/N}.$$
Its square is $\eta_N$. Under these premises the intensity at the focus is reduced by the same factor as the first order of the grating.

**18. How many steps fit at the rim.** A step is a ring of width $\Delta r=\int (s/r)\,ds$, taken over a length $\lambda_t/N$ in $s$. The integrand $s/r=s/\sqrt{s^2-f^2}$ falls with growing $s$, so the outermost ring is the narrowest. Its width exceeds $(\lambda_t/N)(s_R/R)=\lambda_0/(N\,\mathrm{NA})$. If each ring must have room for at least one row of pillars of pitch $P$, it suffices that
$$N\le\frac{\lambda_0}{P\,\mathrm{NA}}.$$

## Numerical illustration: a GaN pillar lens

**The data.** The lens works at $\lambda_0=$ 450 nm with numerical aperture 0.6 and focal length 90 µm. The exit medium has the assumed index 1, and the pillars have the assumed pitch 180 nm. The photon energy is 2.76 eV. It lies below the band gap of GaN, 3.44 eV at 300 K (compiled value, Wing 2021), so one photon does not supply the gap energy. That every pillar transmits with the same modulus, and that the pillars realise the required levels, are premises of the model.

**The geometry.** Comment 16 gives a rim angle of 36.9 degrees and a lens radius of
$$R=f\tan\theta_R=$$
67.5 µm. The path difference $s_R-f$ is 22.5 µm, or 50 wavelengths, so the unwrapped phase falls by 50 full turns from centre to rim. The local period at the rim is 750 nm.

**The number of steps.** The bound of comment 18 is 4.17, and the largest whole number below it is $N=$ 4. The outermost ring is then 187.7 nm wide, which is more than the pitch. With one level more it would be 150.1 nm wide, which is less. The lens has 200 complete steps, as comment 17 requires.

**The efficiency.** Statement (C) gives
$$\eta_N=\left[\frac{\sin(\pi/N)}{\pi/N}\right]^2=$$
0.811. In this model the focal intensity is 0.811 times that of the same lens with a continuous phase. Of the mean intensity at the exit plane, the share 0.189 belongs to the other orders. The strongest of them is $m=1-N=-3$, with the share 0.0901.

**Where the strongest unwanted order can leave.** Its phase is $-3\Phi$, so its local transverse wave number has the magnitude $3k_tr/s$. In the local picture of comment 4, it travels where $r/s<1/3$, that is, inside the radius 31.8 µm. At the rim the ratio of this wave number to $k_t$ is 1.80, so the order decays there. A grating with the period of the rim would send its whole transmitted flow into the first order, by comment 14, while the share of that order in the intensity at the exit plane would still be 0.811.